# Zero-Failure Demonstration of Oxide Lifetime: Many Devices or Long Tests: test program

```python
"""Zero-failure demonstration of a small failure fraction for Weibull lifetimes.

Result under test: n = ceil( ln(1-C) / (L**beta * ln(1-p)) )
  p     failure fraction at one required lifetime that must be excluded
  C     confidence: a population at or above p passes with chance <= 1-C
  L     test length in equivalent required lifetimes
  beta  Weibull slope, known beforehand
  n     number of devices, none of which fails
The example is a thin SiO2 gate oxide with rough typical parameters.
Tunnelling is estimated with a WKB trapezoidal barrier and a metal-like emitter.
"""
import math
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.stats import beta as beta_distribution
from scipy.stats import binom, weibull_min

rng = np.random.default_rng(12345)
p_limit = 100e-6
confidence = 0.90
slope = 1.5
long_test = 100.0


def required_real(L, beta):
    return math.log(1 - confidence) / (L**beta * math.log1p(-p_limit))


def required_devices(L, beta):
    return math.ceil(required_real(L, beta))


def pass_probability(n, L, beta, fraction=p_limit):
    return math.exp(n * L**beta * math.log1p(-fraction))


def weibull_scale(beta, fraction=p_limit):
    """Scale fixed numerically by the failure fraction at one lifetime."""
    return math.exp(brentq(
        lambda u: math.log(weibull_min.cdf(1.0, beta, scale=math.exp(u))
                           / fraction), 0.0, 30.0, xtol=1e-13))


def search_devices(L, beta):
    """Smallest passing sample found by trying every sample size."""
    failed = weibull_min.cdf(L, beta, scale=weibull_scale(beta))
    sizes = np.arange(1, 30001)
    good = binom.cdf(0, sizes, failed) <= 1 - confidence
    assert good.any()
    return int(sizes[np.argmax(good)])


def simulate_pass(sampler, n, L, trials):
    """Fraction of simulated tests in which all n lives exceed L."""
    block = max(1, 2_000_000 // n)
    passed = done = 0
    while done < trials:
        rows = min(block, trials - done)
        passed += int(np.sum(np.all(sampler((rows, n)) > L, axis=1)))
        done += rows
    return passed / trials


def check_simulation(sampler, n, L, trials, predicted):
    observed = simulate_pass(sampler, n, L, trials)
    # Five standard errors of the finite number of simulated tests.
    error = math.sqrt(predicted * (1 - predicted) / trials)
    assert abs(observed - predicted) < 5 * error
    return observed


# Sample sizes: formula against exhaustive search.
for L_case in (1.0, 10.0, 100.0):
    for beta_case in (0.8, 1.0, 1.2, 1.5, 1.8):
        assert required_devices(L_case, beta_case) == search_devices(
            L_case, beta_case)
n_short = required_devices(1.0, slope)
n_long = required_devices(long_test, slope)
assert n_short == 23025 and n_long == 24

# Pass probabilities: formula against simulated lifetimes.
scale = weibull_scale(slope)
pass_short = pass_probability(n_short, 1.0, slope)
pass_long = pass_probability(n_long, long_test, slope)
pass_23 = pass_probability(n_long - 1, long_test, slope)
assert pass_23 > 1 - confidence >= pass_long


def intrinsic(shape):
    return scale * rng.weibull(slope, shape)


sim_short = check_simulation(intrinsic, n_short, 1.0, 2000, pass_short)
sim_long = check_simulation(intrinsic, n_long, long_test, 100000, pass_long)

# Every worse population must pass less often than the limiting one.
# Logarithms keep pass chances distinct where they are too small to represent.
worse = np.geomspace(p_limit, 0.1, 50)
worse_scales = np.array([weibull_scale(slope, f) for f in worse])
log_pass = n_long * weibull_min.logsf(long_test, slope, scale=worse_scales)
assert np.all(np.diff(log_pass) < 0)
assert log_pass[0] <= math.log(1 - confidence)
assert np.allclose(log_pass, n_long * long_test**slope * np.log1p(-worse),
                   rtol=1e-8, atol=0)
worse_failed = weibull_min.cdf(long_test, slope, scale=worse_scales)
assert np.allclose(np.exp(log_pass), binom.pmf(0, n_long, worse_failed),
                   rtol=1e-8, atol=1e-12)

# Demonstrated bound: exact binomial bound carried back by the Weibull law.
bound_end = beta_distribution.ppf(confidence, 1, n_long)
scale_bound = brentq(lambda s: weibull_min.cdf(long_test, slope, scale=s)
                     - bound_end, 10.0, 1e5)
bound_one = weibull_min.cdf(1.0, slope, scale=scale_bound)
bound_formula = -math.expm1(math.log(1 - confidence)
                           / (n_long * long_test**slope))
assert math.isclose(bound_one, bound_formula, rel_tol=1e-7)
bound_24_short = beta_distribution.ppf(confidence, 1, n_long)

# Sensitivity to slope and scaling of total device time, from survival itself.


def real_from_survival(L, beta):
    return math.log(1 - confidence) / weibull_min.logsf(
        L, beta, scale=weibull_scale(beta))


step = 1e-3
sensitivity = (math.log(real_from_survival(long_test, slope + step))
               - math.log(real_from_survival(long_test, slope - step))) / (2*step)
assert math.isclose(sensitivity, -math.log(long_test), rel_tol=1e-5)
for beta_case in (0.8, 1.0, 1.5):
    ratio = (long_test * real_from_survival(long_test, beta_case)
             / real_from_survival(1.0, beta_case))
    assert math.isclose(ratio, long_test**(1 - beta_case), rel_tol=1e-7)

# True failure fraction for which the long test passes nine times in ten.
good_fraction = -math.expm1(math.log(0.9) / (n_long * long_test**slope))
good_scale = weibull_scale(slope, good_fraction)
check_simulation(lambda shape: good_scale * rng.weibull(slope, shape),
                 n_long, long_test, 50000, 0.9)

# Voltage-accelerated oxide test.
use_voltage = 1.8
thickness_nm = 3.0
temperature = 398.0
life_years = 10.0
life_hours = life_years * sc.Julian_year / sc.hour
test_hours = 1000.0
voltage_exponent = 40.0
acceleration = long_test * life_hours / test_hours
stress_voltage = use_voltage * acceleration**(1 / voltage_exponent)
root_voltage = brentq(lambda v: (v / use_voltage)**voltage_exponent
                      * test_hours / life_hours - long_test, 1.8, 4.0)
assert math.isclose(stress_voltage, root_voltage, rel_tol=1e-9)
short_hours = life_hours / acceleration
use_field = use_voltage / thickness_nm * 10
stress_field = stress_voltage / thickness_nm * 10

# Wrong slope and wrong voltage exponent.
low_slope = 1.2
conf_slope = 1 - pass_probability(n_long, long_test, low_slope)
low_scale = weibull_scale(low_slope)
check_simulation(lambda shape: low_scale * rng.weibull(low_slope, shape),
                 n_long, long_test, 50000, 1 - conf_slope)
low_exponent = 36.0
L_exponent = ((stress_voltage / use_voltage)**low_exponent
              * test_hours / life_hours)
conf_exponent = 1 - pass_probability(n_long, L_exponent, slope)
check_simulation(intrinsic, n_long, L_exponent, 50000, 1 - conf_exponent)

# Oven colder than intended; thermal activation slows the test.
activation_ev = 0.7
cold_error = 2.0
k_ev = sc.k / sc.e
L_cold = long_test * math.exp(-activation_ev / k_ev
                            * (1 / (temperature - cold_error) - 1 / temperature))
conf_cold = 1 - pass_probability(n_long, L_cold, slope)

# Early-failing defects in an otherwise surviving population.
defect_fraction = 200e-6
defect_long = (1 - defect_fraction)**n_long
defect_short = (1 - defect_fraction)**n_short


def defective(shape):
    return np.where(rng.random(shape) < defect_fraction, 0.1, 1e9)


check_simulation(defective, n_long, long_test, 100000, defect_long)
check_simulation(defective, n_short, 1.0, 2000, defect_short)

# Direct tunnelling at stress, all energies in eV and lengths in metres.
barrier_ev = 3.1
mass_ratio = 0.4
oxide_mass = mass_ratio * sc.m_e
thickness = thickness_nm * 1e-9
field = stress_voltage / thickness
assert stress_voltage < barrier_ev


def barrier_exponent(w):
    top = barrier_ev + w
    factor = 4 * math.sqrt(2 * oxide_mass * sc.e) / (3 * sc.hbar * field)
    return factor * (top**1.5 - (top - stress_voltage)**1.5)


def exponent_quadrature(w):
    def decay(x):
        return math.sqrt(2 * oxide_mass * sc.e
                         * (barrier_ev + w - field * x)) / sc.hbar
    return 2 * thickness * quad(lambda s: decay(s * thickness), 0, 1)[0]


for w_case in (0.0, 0.3, 1.0):
    assert math.isclose(barrier_exponent(w_case),
                        exponent_quadrature(w_case), rel_tol=1e-8)
fermi_depth = 2.0
energy_integral = quad(lambda w: w * math.exp(-barrier_exponent(w)),
                       0, fermi_depth, epsabs=0, epsrel=1e-9)[0]
current_density = (sc.e**3 * sc.m_e / (2 * math.pi**2 * sc.hbar**3)
                   * energy_integral)

# The same current from a direct integral over the occupied momentum sphere.
nodes, weights = np.polynomial.legendre.leggauss(100)
fraction_nodes = (nodes + 1) / 2
fraction_weights = weights / 2
k_fermi = math.sqrt(2 * sc.m_e * fermi_depth * sc.e) / sc.hbar
direct_current = 0.0
for r, wr in zip(fraction_nodes, fraction_weights):
    for c, wc in zip(fraction_nodes, fraction_weights):
        wave_number = k_fermi * r
        below = fermi_depth * (1 - (r * c)**2)
        velocity = sc.hbar * wave_number * c / sc.m_e
        states = 2 * 2 * math.pi * wave_number**2 / (2 * math.pi)**3
        direct_current += (sc.e * states * velocity
                           * math.exp(-barrier_exponent(below))
                           * k_fermi * wr * wc)
assert math.isclose(current_density, direct_current, rel_tol=1e-6)

gate_area_cm2 = 0.01
series_ohm = 100.0
gate_current = current_density * gate_area_cm2 * 1e-4
voltage_drop = gate_current * series_ohm
L_drop = long_test * (1 - voltage_drop / stress_voltage)**voltage_exponent
conf_drop = 1 - pass_probability(n_long, L_drop, slope)

print(f"Failure limit: {p_limit*1e6:.0f} ppm; confidence: {100*confidence:.0f} %")
print(f"Weibull slope: {slope:.1f}; long test: {long_test:.0f} lifetimes")
print(f"L^beta for long test: {long_test**slope:.1f}")
print(f"-ln(1-C): {-math.log(1-confidence):.6f}")
print(f"-ln(1-p): {-math.log1p(-p_limit):.9e}")
print(f"Unrounded n, 1 lifetime: {required_real(1,slope):.2f} devices")
print(f"Required n, 1 lifetime: {n_short} devices")
print(f"Unrounded n, long test: {required_real(long_test,slope):.4f} devices")
print(f"Required n, long test: {n_long} devices")
print(f"Limit pass chance, short test: {100*pass_short:.4f} %")
print(f"Limit pass chance, 23 long: {100*pass_23:.4f} %")
print(f"Limit pass chance, 24 long: {100*pass_long:.4f} %")
print(f"Simulated pass, short test: {100*sim_short:.2f} %")
print(f"Simulated pass, 24 long: {100*sim_long:.2f} %")
print(f"Achieved confidence, 24 long: {100*(1-pass_long):.2f} %")
print(f"Upper failure bound at test end: {100*bound_end:.3f} %")
print(f"Bound carried to 1 lifetime: {bound_one*1e6:.2f} ppm")
print(f"Bound from 24 for 1 lifetime: {100*bound_24_short:.3f} %")
print(f"Limiting Weibull scale: {scale:.1f} lifetimes")
print(f"d ln(n)/d beta, long test: {sensitivity:.4f}")
for beta_case in (0.8, 1.0, 1.2, 1.5, 1.8):
    print(f"Long-test n, slope {beta_case:.1f}: "
          f"{required_devices(long_test,beta_case)} devices")
print(f"True fraction for 90 % pass: {good_fraction*1e6:.3f} ppm")
print(f"Oxide: {thickness_nm:.1f} nm; temperature: {temperature:.0f} K")
print(f"Required life: {life_years:.0f} years = {life_hours:.0f} h")
print(f"Long test: {test_hours:.0f} h; voltage exponent: {voltage_exponent:.0f}")
print(f"Acceleration factor: {acceleration:.1f}")
print(f"Use voltage: {use_voltage:.3f} V; stress: {stress_voltage:.3f} V")
print(f"Nominal use field: {use_field:.2f} MV/cm")
print(f"Nominal stress field: {stress_field:.2f} MV/cm")
print(f"One equivalent lifetime at stress: {short_hours:.2f} h")
print(f"Short-test total: {n_short*short_hours:.0f} device-hours")
print(f"Long-test total: {n_long*test_hours:.0f} device-hours")
print(f"Confidence if slope is {low_slope:.1f}: {100*conf_slope:.2f} %")
print(f"Lifetimes if exponent is {low_exponent:.0f}: {L_exponent:.2f}")
print(f"Confidence with that exponent: {100*conf_exponent:.2f} %")
print(f"Oven error: {cold_error:.1f} K; activation: {activation_ev:.1f} eV")
print(f"Lifetimes with cold oven: {L_cold:.2f}")
print(f"Confidence with cold oven: {100*conf_cold:.2f} %")
print(f"Early defects: {defect_fraction*1e6:.0f} ppm")
print(f"Defects: pass chance, 24 long: {100*defect_long:.3f} %")
print(f"Defects: pass chance, short test: {100*defect_short:.3f} %")
print(f"Barrier: {barrier_ev:.1f} eV; oxide mass: {mass_ratio:.1f} m")
print(f"WKB exponent at Fermi level: {barrier_exponent(0):.3f}")
print(f"Tunnelling current density: {current_density*1e-4:.2e} A/cm2")
print(f"Gate area: {gate_area_cm2:.2f} cm2; series: {series_ohm:.0f} ohm")
print(f"Gate current: {gate_current*1e6:.2f} uA")
print(f"Series voltage drop: {voltage_drop*1e3:.3f} mV")
print(f"Lifetimes with series drop: {L_drop:.2f}")
print(f"Confidence with series drop: {100*conf_drop:.2f} %")
print("no test failed")
```

Running it gives:

```
Failure limit: 100 ppm; confidence: 90 %
Weibull slope: 1.5; long test: 100 lifetimes
L^beta for long test: 1000.0
-ln(1-C): 2.302585
-ln(1-p): 1.000050003e-04
Unrounded n, 1 lifetime: 23024.70 devices
Required n, 1 lifetime: 23025 devices
Unrounded n, long test: 23.0247 devices
Required n, long test: 24 devices
Limit pass chance, short test: 9.9997 %
Limit pass chance, 23 long: 10.0247 %
Limit pass chance, 24 long: 9.0707 %
Simulated pass, short test: 10.10 %
Simulated pass, 24 long: 9.15 %
Achieved confidence, 24 long: 90.93 %
Upper failure bound at test end: 9.148 %
Bound carried to 1 lifetime: 95.94 ppm
Bound from 24 for 1 lifetime: 9.148 %
Limiting Weibull scale: 464.1 lifetimes
d ln(n)/d beta, long test: -4.6052
Long-test n, slope 0.8: 579 devices
Long-test n, slope 1.0: 231 devices
Long-test n, slope 1.2: 92 devices
Long-test n, slope 1.5: 24 devices
Long-test n, slope 1.8: 6 devices
True fraction for 90 % pass: 4.390 ppm
Oxide: 3.0 nm; temperature: 398 K
Required life: 10 years = 87660 h
Long test: 1000 h; voltage exponent: 40
Acceleration factor: 8766.0
Use voltage: 1.800 V; stress: 2.259 V
Nominal use field: 6.00 MV/cm
Nominal stress field: 7.53 MV/cm
One equivalent lifetime at stress: 10.00 h
Short-test total: 230250 device-hours
Long-test total: 24000 device-hours
Confidence if slope is 1.2: 45.28 %
Lifetimes if exponent is 36: 40.34
Confidence with that exponent: 45.93 %
Oven error: 2.0 K; activation: 0.7 eV
Lifetimes with cold oven: 90.21
Confidence with cold oven: 87.21 %
Early defects: 200 ppm
Defects: pass chance, 24 long: 99.521 %
Defects: pass chance, short test: 1.000 %
Barrier: 3.1 eV; oxide mass: 0.4 m
WKB exponent at Fermi level: 26.892
Tunnelling current density: 7.27e-04 A/cm2
Gate area: 0.01 cm2; series: 100 ohm
Gate current: 7.27 uA
Series voltage drop: 0.727 mV
Lifetimes with series drop: 98.72
Confidence with series drop: 90.50 %
no test failed
```
